# Slater Screening, Ionisation Energies and Optimised Exponents from Lithium to Neon: a program that tests the result

```python
"""Slater screening for Li-Ne, tested against computed atomic energies.

Result under test: with m electrons in the n=2 shell and Z = m + 2,
    I(m) = (R/4) * (1 + 0.7225 m - 0.0325 m^2),   R = Rydberg energy,
where I is the difference of Slater total energies -R*sum((Z_eff/n)^2).
Slater exponents zeta = Z_eff/n are compared with exponents that minimise
the Hartree-Fock energy of the ground term in a single-zeta Slater basis.
Atomic units are used inside the program; printed energies are in eV.
"""
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize
from pyscf import gto, scf, cc

RYDBERG = physical_constants["Rydberg constant times hc in eV"][0]
HARTREE = physical_constants["Hartree energy in eV"][0]
SYMBOLS = ["Li", "Be", "B", "C", "N", "O", "F", "Ne"]
FACT = [float(math.factorial(i)) for i in range(20)]


# ---------- Slater's rules, electron by electron ----------
def slater_charge(Z, shells, n):
    """Effective charge for an electron in shell n; shells = {n: count}."""
    same = 0.30 if n == 1 else 0.35
    screening = same * (shells[n] - 1)
    if n == 2:
        screening += 0.85 * shells[1]
    return Z - screening


def slater_total(Z, shells):
    """Slater total energy in eV."""
    return -RYDBERG * sum(count * (slater_charge(Z, shells, n) / n)**2
                          for n, count in shells.items() if count > 0)


# ---------- single-zeta Hartree-Fock with Slater functions ----------
def moment(p, a):
    """Integral of r^p exp(-a r) from zero to infinity."""
    return FACT[p] / a**(p + 1)


def norm(n, z):
    return 1.0 / math.sqrt(moment(2 * n, 2 * z))


def half_repulsion(k, p, a, q, b):
    """Part of the radial repulsion with the (q, b) charge inside."""
    m, n = p - k - 1, q + k
    total = moment(m, a)
    for j in range(n + 1):
        total -= b**j / FACT[j] * FACT[m + j] / (a + b)**(m + j + 1)
    return FACT[n] / b**(n + 1) * total


def repulsion(k, f1, f2, f3, f4):
    """Radial integral of f1*f2 (electron 1) with f3*f4 (electron 2)."""
    p, a = f1[0] + f2[0], f1[1] + f2[1]
    q, b = f3[0] + f4[0], f3[1] + f4[1]
    scale = f1[2] * f2[2] * f3[2] * f4[2]
    return scale * (half_repulsion(k, p, a, q, b)
                    + half_repulsion(k, q, b, p, a))


def one_electron(f, g, ang):
    """Overlap, kinetic energy and mean 1/r between two functions."""
    (n1, z1, c1), (n2, z2, c2) = f, g
    s, n, c = z1 + z2, n1 + n2, c1 * c2
    kinetic = 0.5 * c * ((n1 * n2 + ang * (ang + 1)) * moment(n - 2, s)
                         - (n1 * z2 + n2 * z1) * moment(n - 1, s)
                         + z1 * z2 * moment(n, s))
    return c * moment(n, s), kinetic, c * moment(n - 1, s)


TERM_F2 = {0: 0, 1: 0, 2: -5 / 25, 3: -15 / 25, 4: -15 / 25,
           5: -20 / 25, 6: -30 / 25}


def s_densities(overlap, n2s, mix):
    """Spin-up and spin-down density matrices of the s electrons."""
    up = np.linalg.inv(overlap)
    if n2s == 1:
        core = np.array([1.0, mix])
        return up, np.outer(core, core) / (core @ overlap @ core)
    return up, up


def hf_energy(x, Z, n2s, n2p, average=False):
    """Return total and kinetic energy for 1s^2 2s^n2s 2p^n2p."""
    if min(x[:1 + (n2s > 0) + (n2p > 0)]) < 0.05:
        return 1e6, 0.0
    sfun = [(1, x[0], norm(1, x[0]))]
    if n2s:
        sfun.append((2, x[1], norm(2, x[1])))
    size = len(sfun)
    S, T, V = (np.zeros((size, size)) for _ in range(3))
    for i in range(size):
        for j in range(size):
            S[i, j], T[i, j], V[i, j] = one_electron(sfun[i], sfun[j], 0)
    up, down = s_densities(S, n2s, x[2] if n2s == 1 else 0.0)
    D = up + down
    pairs = [(i, j) for i in range(size) for j in range(i, size)]
    eri = np.zeros((size,) * 4)
    for a, (i, j) in enumerate(pairs):
        for k, l in pairs[:a + 1]:
            val = repulsion(0, sfun[i], sfun[j], sfun[k], sfun[l])
            for u, v in ((i, j), (j, i)):
                for w, y in ((k, l), (l, k)):
                    eri[u, v, w, y] = eri[w, y, u, v] = val
    kinetic = np.sum(D * T)
    potential = -Z * np.sum(D * V)
    potential += 0.5 * np.einsum("ij,kl,ijkl", D, D, eri)
    for spin in (up, down):
        potential -= 0.5 * np.einsum("ij,kl,ikjl", spin, spin, eri)
    if n2p:
        p = (2, x[2], norm(2, x[2]))
        _, tp, vp = one_electron(p, p, 1)
        kinetic += n2p * tp
        potential -= n2p * Z * vp
        for i in range(size):
            for j in range(size):
                direct = repulsion(0, sfun[i], sfun[j], p, p)
                exchange = repulsion(1, sfun[i], p, sfun[j], p)
                potential += n2p * D[i, j] * (direct - exchange / 6)
        npairs = n2p * (n2p - 1) / 2
        coefficient = -2 / 25 * npairs if average else TERM_F2[n2p]
        potential += npairs * repulsion(0, p, p, p, p)
        potential += coefficient * repulsion(2, p, p, p, p)
    return kinetic + potential, kinetic


def optimise(Z, valence, average=False):
    """Minimise the energy; return parameters, energy, kinetic energy."""
    n2s = min(valence, 2)
    n2p = valence - n2s
    start = [Z - 0.3]
    if valence:
        z2 = (Z - 1.7 - 0.35 * (valence - 1)) / 2
        start.append(z2)
        if n2p:
            start.append(z2)
        elif n2s == 1:
            start.append(0.05)
    res = minimize(lambda x: hf_energy(x, Z, n2s, n2p, average)[0], start,
                   method="Nelder-Mead",
                   options={"xatol": 1e-5, "fatol": 1e-9, "maxiter": 2000,
                            "maxfev": 4000})
    assert res.success
    energy, kinetic = hf_energy(res.x, Z, n2s, n2p, average)
    return res.x, energy, kinetic


# ---------- independent determinant energy from Gaussian integrals ----------
def gaussian_fit(n, zeta, ang):
    """Expand a Slater function in normalised Gaussians."""
    r = np.exp(np.linspace(-11, 4, 1500)) / zeta
    alphas = 0.03 * zeta**2 * 2.3**np.arange(16)
    target = norm(n, zeta) * r**(n - 1) * np.exp(-zeta * r)
    columns = []
    for alpha in alphas:
        square = math.gamma(ang + 1.5) / (2 * (2 * alpha)**(ang + 1.5))
        columns.append(r**ang * np.exp(-alpha * r**2) / math.sqrt(square))
    weight = np.sqrt(r)
    coeff = np.linalg.lstsq(np.array(columns).T * weight[:, None],
                            target * weight, rcond=None)[0]
    return [ang] + [[float(a), float(c)] for a, c in zip(alphas, coeff)]


def spin_of(valence):
    n2p = max(valence - 2, 0)
    return valence % 2 if valence <= 2 else min(n2p, 6 - n2p)


def gaussian_energy(symbol, valence, x):
    """Energy of the same determinant, with the p electrons placed singly."""
    n2s, n2p = min(valence, 2), max(valence - 2, 0)
    basis = [gaussian_fit(1, x[0], 0), gaussian_fit(2, x[1], 0)]
    if n2p:
        basis.append(gaussian_fit(2, x[2], 1))
    mol = gto.M(atom=symbol, basis={symbol: basis}, spin=spin_of(valence),
                verbose=0)
    S = mol.intor("int1e_ovlp")
    T = mol.intor("int1e_kin")
    order = [0, 1] if T[0, 0] > T[1, 1] else [1, 0]
    block = np.ix_(order, order)
    up, down = s_densities(S[block], n2s, x[2] if n2s == 1 else 0.0)
    dm = np.zeros((2,) + S.shape)
    dm[0][block], dm[1][block] = up, down
    for i in range(n2p):
        index = 2 + i % 3
        dm[i // 3, index, index] = 1 / S[index, index]
    return scf.UHF(mol).energy_tot(dm)


# ---------- correlated reference ----------
def reference(symbol, charge, valence):
    """UCCSD/cc-pVTZ energy with uncorrelated 1s shell, and its UHF object."""
    mol = gto.M(atom=symbol, charge=charge, spin=spin_of(valence),
                basis="cc-pvtz", verbose=0)
    mf = scf.UHF(mol)
    mf.kernel()
    if not mf.converged:
        solver = mf.newton()
        solver.kernel(mf.mo_coeff, mf.mo_occ)
        assert solver.converged
        mf.mo_coeff, mf.mo_occ = solver.mo_coeff, solver.mo_occ
        mf.mo_energy, mf.e_tot = solver.mo_energy, solver.e_tot
        mf.converged = True
    if valence < 2:
        return mf.e_tot, mf  # no valence pair is left to correlate
    solver = cc.UCCSD(mf, frozen=1)
    solver.conv_tol = 1e-6
    solver.kernel()
    assert solver.converged
    return solver.e_tot, mf


# Slater functions as eigenfunctions of the model potential
for n, charge in ((1, 5.70), (2, 3.25)):
    zeta = charge / n
    h = 0.02 / zeta
    r = h * np.arange(1, 1501)
    diagonal = 1 / h**2 - charge / r + n * (n - 1) / (2 * r**2)
    value, vector = eigh_tridiagonal(diagonal, np.full(1499, -0.5 / h**2),
                                     select="i", select_range=(0, 0))
    u = r**n * np.exp(-zeta * r)
    match = abs(vector[:, 0] @ u) / np.linalg.norm(u)
    assert abs(value[0] / (-zeta**2 / 2) - 1) < 1e-3  # grid error of order h^2
    assert match > 0.9999
    print(f"Model potential n={n}, Z_eff={charge:.2f}: grid energy "
          f"{value[0] * HARTREE:.2f} eV, formula {-zeta**2 / 2 * HARTREE:.2f} eV")

slater_I, single_I, reference_I, optimum = [], [], [], []
virial_error = gaussian_error = 0.0
for m, symbol in enumerate(SYMBOLS, start=1):
    Z = m + 2
    difference = slater_total(Z, {1: 2, 2: m - 1}) - slater_total(Z, {1: 2, 2: m})
    formula = RYDBERG / 4 * (1 + 0.7225 * m - 0.0325 * m**2)
    assert abs(difference - formula) < 1e-8
    slater_I.append(difference)
    x, e_atom, t_atom = optimise(Z, m)
    _, e_ion, t_ion = optimise(Z, m - 1)
    optimum.append((x, e_atom))
    single_I.append((e_ion - e_atom) * HARTREE)
    virial_error = max(virial_error, abs(t_atom / e_atom + 1),
                       abs(t_ion / e_ion + 1))
    gaussian_error = max(gaussian_error,
                         abs(gaussian_energy(symbol, m, x) - e_atom))
    ref_atom, mf_atom = reference(symbol, 0, m)
    ref_ion, _ = reference(symbol, 1, m - 1)
    reference_I.append((ref_ion - ref_atom) * HARTREE)
    if symbol == "B":
        boron = mf_atom
assert virial_error < 5e-5     # limited by the exponent tolerance
assert gaussian_error < 1e-3   # hartree, limited by the Gaussian fit

print("Exponents in 1/bohr: Slater 1s, n=2 | optimised 1s, 2s, 2p")
core_dev, valence_dev = [], []
for m, symbol in enumerate(SYMBOLS, start=1):
    shells = {1: 2, 2: m}
    z1 = slater_charge(m + 2, shells, 1)
    z2 = slater_charge(m + 2, shells, 2) / 2
    x = optimum[m - 1][0]
    core_dev.append(abs(z1 / x[0] - 1))
    valence_dev.append(abs(z2 / x[1] - 1))
    last = "  none"
    if m > 2:
        valence_dev.append(abs(z2 / x[2] - 1))
        last = f"{x[2]:.4f}"
    print(f"  {symbol:2s} {z1:.2f} {z2:.3f} | {x[0]:.4f} {x[1]:.4f} {last}")
assert max(core_dev) < 0.02 and max(valence_dev) < 0.10
print(f"Largest Slater deviation, 1s exponent: {100 * max(core_dev):.2f} %")
print(f"Largest Slater deviation, n=2 exponent: {100 * max(valence_dev):.2f} %")

print("Ionisation energies in eV: Slater | single-zeta | UCCSD reference")
for row in zip(SYMBOLS, slater_I, single_I, reference_I):
    print("  {:2s} {:.2f} | {:.2f} | {:.2f}".format(*row))
errors = np.array(slater_I) - np.array(reference_I)
print(f"RMS Slater minus reference: {np.sqrt(np.mean(errors**2)):.2f} eV")
assert np.all(np.diff(slater_I) > 0)
assert reference_I[2] < reference_I[1] and reference_I[5] < reference_I[4]
assert single_I[5] < single_I[4]

# Cause of the N-O drop: replace ground terms by configuration averages
averaged = []
for Z in (7, 8):
    averaged.append((optimise(Z, Z - 3, True)[1]
                     - optimise(Z, Z - 2, True)[1]) * HARTREE)
assert averaged[1] > averaged[0]
print(f"Single-zeta, configuration average: N {averaged[0]:.2f} eV, "
      f"O {averaged[1]:.2f} eV")

# Boron: 2p lies above 2s, which removes Slater's rise from Be to B.
# UHF gives almost equal ionisation energies for Be and B; nearly all of the
# drop in the reference comes from correlation, which is larger for Be.
s_rows = [i for i, label in enumerate(boron.mol.ao_labels(fmt=None))
          if label[2].endswith("s")]
s_content = np.abs(boron.mo_coeff[0][s_rows]).sum(axis=0)
assert s_content[1] > 0.1 and s_content[2] < 1e-2
e2s, e2p = boron.mo_energy[0][1:3] * HARTREE
assert e2p > e2s
print(f"Boron UHF spin-up orbital energies: 2s {e2s:.2f} eV, 2p {e2p:.2f} eV")

# Carbon in detail
atom, ion = {1: 2, 2: 4}, {1: 2, 2: 3}
za, zi = slater_charge(6, atom, 2), slater_charge(6, ion, 2)
single_term = RYDBERG * za**2 / 4
screening_gain = 3 * RYDBERG * (zi**2 - za**2) / 4
assert abs(single_term - screening_gain - slater_I[3]) < 1e-8
slater_hf = hf_energy([5.70, za / 2, za / 2], 6, 2, 2)[0]
assert slater_hf > optimum[3][1]
print(f"Rydberg energy: {RYDBERG:.4f} eV")
print(f"Carbon Z_eff: 1s {slater_charge(6, atom, 1):.2f}, "
      f"n=2 {za:.2f}; ion n=2 {zi:.2f}")
print(f"Carbon Slater total energy: atom {slater_total(6, atom):.2f} eV, "
      f"ion {slater_total(6, ion):.2f} eV")
print(f"Carbon one-electron term R*Z_eff^2/4: {single_term:.2f} eV")
print(f"Carbon binding gained by other three: {screening_gain:.2f} eV")
print(f"Carbon HF energy, Slater exponents: {slater_hf * HARTREE:.2f} eV")
print(f"Carbon HF energy, optimised exponents: {optimum[3][1] * HARTREE:.2f} eV")
print(f"Largest relative virial error: {virial_error:.1e}")
print(f"Largest Gaussian-check difference: {gaussian_error * HARTREE:.1e} eV")
print("success")
```

It prints:

```
Model potential n=1, Z_eff=5.70: grid energy -442.00 eV, formula -442.05 eV
Model potential n=2, Z_eff=3.25: grid energy -35.93 eV, formula -35.93 eV
Exponents in 1/bohr: Slater 1s, n=2 | optimised 1s, 2s, 2p
  Li 2.70 0.650 | 2.6906 0.6396   none
  Be 3.70 0.975 | 3.6848 0.9560   none
  B  4.70 1.300 | 4.6794 1.2881 1.2107
  C  5.70 1.625 | 5.6727 1.6083 1.5679
  N  6.70 1.950 | 6.6651 1.9237 1.9170
  O  7.70 2.275 | 7.6579 2.2459 2.2266
  F  8.70 2.600 | 8.6501 2.5639 2.5500
  Ne 9.70 2.925 | 9.6421 2.8792 2.8792
Largest Slater deviation, 1s exponent: 0.60 %
Largest Slater deviation, n=2 exponent: 7.38 %
Ionisation energies in eV: Slater | single-zeta | UCCSD reference
  Li 5.75 | 5.33 | 5.34
  Be 7.87 | 8.09 | 9.28
  B  9.78 | 7.75 | 8.17
  C  11.46 | 10.06 | 11.14
  N  12.93 | 12.41 | 14.41
  O  14.17 | 8.38 | 13.28
  F  15.19 | 10.46 | 17.09
  Ne 15.99 | 12.57 | 21.25
RMS Slater minus reference: 2.21 eV
Single-zeta, configuration average: N 10.34 eV, O 11.30 eV
Boron UHF spin-up orbital energies: 2s -14.82 eV, 2p -8.65 eV
Rydberg energy: 13.6057 eV
Carbon Z_eff: 1s 5.70, n=2 3.25; ion n=2 3.60
Carbon Slater total energy: atom -1027.81 eV, ion -1016.35 eV
Carbon one-electron term R*Z_eff^2/4: 35.93 eV
Carbon binding gained by other three: 24.46 eV
Carbon HF energy, Slater exponents: -1023.65 eV
Carbon HF energy, optimised exponents: -1023.76 eV
Largest relative virial error: 1.4e-06
Largest Gaussian-check difference: 2.2e-03 eV
success
```
